# Second-Order Steinhardt Parameters: Rotational Invariance and Bond-Angle Form: a numerical check

```python
"""
Result under test: for bond directions u_j with weights w_j (sum w_j = 1),
    q_l^2 = 4 pi/(2l+1) sum_m |sum_j w_j Y_lm(u_j)|^2
          = sum_jk w_j w_k P_l(u_j . u_k),
which is unchanged by any common rotation or reflection of the bonds.
Also tested: the overlap of two environments, and the thermal average
    <q_l^2> = 1/N + d_l^2 (q_l0^2 - 1/N),  d_l = <P_l(cos delta)>,
for N equally weighted bonds that scatter independently by an angle delta
with axial symmetry about their mean directions; q_l0 is the unscattered value.
Example: Ge site in rock-salt-like GeTe, rough parameters.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.special import lpmv, eval_legendre
from scipy.linalg import sqrtm

rng = np.random.default_rng(20)


def unit(vectors):
    return vectors / np.linalg.norm(vectors, axis=-1, keepdims=True)


def harmonics(l, vectors):
    """Orthonormal complex Y_lm, m = -l..l along the last axis."""
    u = unit(np.asarray(vectors, float))
    cos_theta = np.clip(u[..., 2], -1, 1)
    phi = np.arctan2(u[..., 1], u[..., 0])
    result = np.empty(u.shape[:-1] + (2*l + 1,), complex)
    for m in range(l + 1):
        norm = math.sqrt((2*l + 1)/(4*math.pi)
                         * math.factorial(l - m)/math.factorial(l + m))
        y = norm*lpmv(m, l, cos_theta)*np.exp(1j*m*phi)
        result[..., l + m] = y
        result[..., l - m] = (-1)**m*np.conj(y)
    return result


def equal_weights(vectors):
    shape = np.shape(vectors)[:-1]
    return np.ones(shape)/shape[-1]


def components(l, vectors, weights=None):
    if weights is None:
        weights = equal_weights(vectors)
    return np.sum(weights[..., None]*harmonics(l, vectors), axis=-2)


def q2_definition(l, vectors, weights=None):
    q_lm = components(l, vectors, weights)
    return 4*math.pi/(2*l + 1)*np.sum(np.abs(q_lm)**2, axis=-1)


def overlap_definition(l, bonds_a, bonds_b):
    product = components(l, bonds_a)*np.conj(components(l, bonds_b))
    return 4*math.pi/(2*l + 1)*np.sum(product)


def angle_sum(l, bonds_a, bonds_b, weights_a=None, weights_b=None):
    wa = equal_weights(bonds_a) if weights_a is None else weights_a
    wb = equal_weights(bonds_b) if weights_b is None else weights_b
    cosines = np.clip(unit(bonds_a) @ unit(bonds_b).T, -1, 1)
    return wa @ eval_legendre(l, cosines) @ wb


def random_rotation():
    matrix, _ = np.linalg.qr(rng.normal(size=(3, 3)))
    return matrix*np.sign(np.linalg.det(matrix))


# Rotated harmonics stay in the same l space and are mixed by a unitary matrix
nodes, node_weights = np.polynomial.legendre.leggauss(14)
azimuths = 2*np.pi*np.arange(28)/28
zz, pp = np.meshgrid(nodes, azimuths, indexing="ij")
ss = np.sqrt(1 - zz**2)
sphere = np.stack([ss*np.cos(pp), ss*np.sin(pp), zz], -1).reshape(-1, 3)
area = np.repeat(node_weights, 28)*2*np.pi/28
unitary_error = 0.0
for l in range(1, 9):
    rotation = random_rotation()
    original = harmonics(l, sphere)
    rotated = harmonics(l, sphere @ rotation)
    mixing = original.conj().T @ (area[:, None]*rotated)
    unitary_error = max(
        unitary_error,
        np.abs(mixing.conj().T @ mixing - np.eye(2*l + 1)).max(),
        np.abs(original @ mixing - rotated).max())
assert unitary_error < 1e-10

# Addition theorem, angle formula and invariance on irregular bonds
addition_error = formula_error = invariance_error = pair_error = 0.0
for l in range(0, 9):
    a = rng.normal(size=(7, 3))
    b = rng.normal(size=(5, 3))
    w = rng.random(7)
    w /= w.sum()
    kernel = harmonics(l, a) @ harmonics(l, b).conj().T
    legendre = (2*l + 1)/(4*np.pi)*eval_legendre(l, unit(a) @ unit(b).T)
    addition_error = max(addition_error, np.abs(kernel - legendre).max())
    q2 = q2_definition(l, a, w)
    assert -1e-12 < q2 < 1 + 1e-12
    formula_error = max(formula_error, abs(q2 - angle_sum(l, a, a, w, w)))
    rotation = random_rotation()
    for operation in (rotation, -rotation):
        turned = a @ operation.T
        invariance_error = max(invariance_error,
                               abs(q2_definition(l, turned, w) - q2))
    pair_error = max(pair_error,
                     abs(overlap_definition(l, a, b) - angle_sum(l, a, b)))
assert max(addition_error, formula_error, invariance_error, pair_error) < 1e-11

print(f"Largest error, unitary mixing of harmonics: {unitary_error:.1e}")
print(f"Largest error, addition theorem l=0..8: {addition_error:.1e}")
print(f"Largest error, angle formula for q_l^2: {formula_error:.1e}")
print(f"Largest change of q_l^2 on rotation/reflection: {invariance_error:.1e}")
print(f"Largest error, two-atom overlap formula: {pair_error:.1e}")

# Ideal sites: values from the harmonics, compared with counted bond angles
octahedron = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                       [0, -1, 0], [0, 0, 1], [0, 0, -1]], float)
tetrahedron = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
sites = {
    "octahedron, 6 bonds": octahedron,
    "octahedron minus 1, 5 bonds": octahedron[:5],
    "octahedron minus 2 (cis), 4 bonds": octahedron[[0, 1, 2, 4]],
    "three perpendicular bonds": octahedron[[0, 2, 4]],
    "tetrahedron, 4 bonds": tetrahedron,
}
p4_right, p6_right = eval_legendre(4, 0.0), eval_legendre(6, 0.0)
p4_tet, p6_tet = eval_legendre(4, -1/3), eval_legendre(6, -1/3)
print(f"P4, P6 at 90 deg: {p4_right:.4f}, {p6_right:.4f}")
print(f"P4, P6 at tetrahedral angle: {p4_tet:.5f}, {p6_tet:.5f}")
for name, bonds in sites.items():
    s4, s6 = q2_definition(4, bonds), q2_definition(6, bonds)
    print(f"{name}: q4^2={s4:.4f} q6^2={s6:.4f} "
          f"q4={math.sqrt(s4):.4f} q6={math.sqrt(s6):.4f}")
oct2 = {l: float(q2_definition(l, octahedron)) for l in (4, 6)}
assert abs(oct2[4] - 7/12) < 1e-12 and abs(oct2[6] - 1/8) < 1e-12
for l in (2, 4, 6, 8):
    assert abs(q2_definition(l, octahedron[[0, 2, 4]])
               - q2_definition(l, octahedron)) < 1e-12
assert abs(q2_definition(4, tetrahedron) - (4 + 12*p4_tet)/16) < 1e-12
assert abs(q2_definition(6, tetrahedron) - (4 + 12*p6_tet)/16) < 1e-12

# One component alone depends on the axes: fourfold or threefold axis along z
e3 = np.array([1, 1, 1])/math.sqrt(3)
e1 = np.array([1, -1, 0])/math.sqrt(2)
to_threefold = np.array([e1, np.cross(e3, e1), e3])
tilted = octahedron @ to_threefold.T
m0_four = 4*np.pi/9*abs(components(4, octahedron)[4])**2
m0_three = 4*np.pi/9*abs(components(4, tilted)[4])**2
assert abs(m0_four - m0_three) > 0.1
assert abs(q2_definition(4, tilted) - oct2[4]) < 1e-12
print(f"m=0 part of q4^2, fourfold axis along z: {m0_four:.4f}")
print(f"m=0 part of q4^2, threefold axis along z: {m0_three:.4f}")

# Twisting only one of two octahedra changes their overlap
for degrees in (0, 15, 30, 45):
    angle = math.radians(degrees)
    c, s = math.cos(angle), math.sin(angle)
    twist = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])
    coherence = overlap_definition(4, octahedron, octahedron @ twist.T)/oct2[4]
    assert abs(coherence - (7 + 5*math.cos(4*angle))/12) < 1e-12
    print(f"Normalized l=4 overlap, twist {degrees} deg: {coherence.real:.4f}")

# Thermal example: each atom is an independent Einstein oscillator
bond_nm, temperature, spring = 0.30, 650.0, 140.0   # nm, K, eV/nm^2
thermal_energy = const.k*temperature/const.e        # eV
sigma = math.sqrt(thermal_energy/spring)            # nm per Cartesian axis
print(f"Inputs: bond {bond_nm:.2f} nm, T {temperature:.0f} K, "
      f"spring {spring:.0f} eV/nm^2")
print(f"Thermal energy kT: {thermal_energy:.4f} eV")
print(f"Rms displacement per axis: {sigma:.4f} nm")


def damping(l, ratio):
    """Mean P_l for a Gaussian displacement; ratio = sigma/bond length."""
    x, wx = np.polynomial.hermite.hermgauss(40)
    t, wt = np.polynomial.laguerre.laggauss(40)
    along = 1 + math.sqrt(2)*ratio*x[:, None]
    across2 = 2*ratio**2*t[None, :]
    values = eval_legendre(l, along/np.sqrt(along**2 + across2))
    return wx @ values @ wt/math.sqrt(math.pi)


samples, count = 20000, 6
moves = sigma*rng.normal(size=(samples, count, 3))
centre_moves = sigma*rng.normal(size=(samples, 1, 3))
vibrating = bond_nm*octahedron + moves
random_bonds = rng.normal(size=(samples, count, 3))
thermal2 = {}
for l in (4, 6):
    # The remainder beyond the leading small-angle law must fall as ratio^4
    rest = [damping(l, r) - (1 - l*(l + 1)*r**2/2) for r in (0.02, 0.01)]
    assert 15 < rest[0]/rest[1] < 17
    d = damping(l, sigma/bond_nm)
    leading = 1 - l*(l + 1)*(sigma/bond_nm)**2/2
    thermal2[l] = 1/count + d**2*(oct2[l] - 1/count)
    sampled = q2_definition(l, vibrating)
    error = sampled.std()/math.sqrt(samples)
    # Five standard errors allow for the finite sample
    assert abs(sampled.mean() - thermal2[l]) < 5*error
    assert abs(thermal2[l] - oct2[l]) > 10*error
    disordered = q2_definition(l, random_bonds)
    random_error = disordered.std()/math.sqrt(samples)
    assert abs(disordered.mean() - 1/count) < 5*random_error
    print(f"l={l}: damping d_l {d:.4f}, leading estimate {leading:.4f}")
    print(f"l={l}: thermal <q^2> formula {thermal2[l]:.4f}, "
          f"sampled {sampled.mean():.4f} +- {error:.4f}")
    print(f"l={l}: rms q ideal {math.sqrt(oct2[l]):.4f}, "
          f"thermal {math.sqrt(thermal2[l]):.4f}, "
          f"random {math.sqrt(1/count):.4f}")
    print(f"l={l}: random directions, sampled <q^2> "
          f"{disordered.mean():.4f} +- {random_error:.4f}")
assert oct2[6] < 1/count < oct2[4]

# Neglected effect: the central atom moves, and a hard cutoff selects neighbours
cutoff = 0.36  # nm
second_shell = np.array([[i, j, k] for i in (-1, 0, 1) for j in (-1, 0, 1)
                         for k in (-1, 0, 1) if i*i + j*j + k*k == 2], float)
outer = bond_nm*second_shell + sigma*rng.normal(size=(samples, 12, 3))
all_bonds = np.concatenate([vibrating, outer], axis=1) - centre_moves
inside = np.linalg.norm(all_bonds, axis=-1) < cutoff
neighbours = inside.sum(axis=1)
assert neighbours.min() > 0
cut_weights = inside/neighbours[:, None]
print(f"Cutoff {cutoff:.2f} nm: mean neighbour number {neighbours.mean():.3f}, "
      f"fraction with exactly 6: {(neighbours == 6).mean():.3f}")
for l in (4, 6):
    moving = q2_definition(l, vibrating - centre_moves).mean()
    cut = q2_definition(l, all_bonds, cut_weights).mean()
    print(f"l={l}: rms q with moving centre {math.sqrt(moving):.4f}, "
          f"with cutoff too {math.sqrt(cut):.4f}")

# Neglected effect: static rhombohedral shear and off-centre Ge (rough values)
shear_angle, off_centre = 88.0, 0.03  # degrees, nm
gram = np.full((3, 3), math.cos(math.radians(shear_angle)))
np.fill_diagonal(gram, 1.0)
axes = np.real(sqrtm(gram))
distorted = bond_nm*np.concatenate([axes, -axes]) - off_centre*e3
lengths = np.linalg.norm(distorted, axis=1)
short = distorted[np.argsort(lengths)[:3]]
print(f"Distortion inputs: axis angle {shear_angle:.0f} deg, "
      f"Ge shift {off_centre:.2f} nm")
print(f"Distorted bonds: short {lengths.min():.4f} nm, "
      f"long {lengths.max():.4f} nm")
for name, bonds in (("all six", distorted), ("three short", short)):
    print(f"Distorted site, {name} bonds: "
          f"q4 {math.sqrt(q2_definition(4, bonds)):.4f}, "
          f"q6 {math.sqrt(q2_definition(6, bonds)):.4f}")

# Neglected effect: quantum vibration amplitude, largest for the lighter atom Ge
ge_mass = 72.63*const.atomic_mass
frequency = math.sqrt(spring*const.e/1e-18/ge_mass)
quantum = const.hbar*frequency/const.e
x = quantum/(2*thermal_energy)
variance_ratio = x/math.tanh(x)
print(f"Ge Einstein quantum: {1000*quantum:.2f} meV")
print(f"Quantum increase of displacement variance: "
      f"{100*(variance_ratio - 1):.3f} %")

print("ALL CHECKS PASSED")
```

It prints:

```
Largest error, unitary mixing of harmonics: 4.3e-15
Largest error, addition theorem l=0..8: 6.8e-15
Largest error, angle formula for q_l^2: 4.4e-16
Largest change of q_l^2 on rotation/reflection: 2.2e-16
Largest error, two-atom overlap formula: 3.3e-16
P4, P6 at 90 deg: 0.3750, -0.3125
P4, P6 at tetrahedral angle: 0.01235, 0.19342
octahedron, 6 bonds: q4^2=0.5833 q6^2=0.1250 q4=0.7638 q6=0.3536
octahedron minus 1, 5 bonds: q4^2=0.6000 q6^2=0.1600 q4=0.7746 q6=0.4000
octahedron minus 2 (cis), 4 bonds: q4^2=0.6094 q6^2=0.1797 q4=0.7806 q6=0.4239
three perpendicular bonds: q4^2=0.5833 q6^2=0.1250 q4=0.7638 q6=0.3536
tetrahedron, 4 bonds: q4^2=0.2593 q6^2=0.3951 q4=0.5092 q6=0.6285
m=0 part of q4^2, fourfold axis along z: 0.3403
m=0 part of q4^2, threefold axis along z: 0.1512
Normalized l=4 overlap, twist 0 deg: 1.0000
Normalized l=4 overlap, twist 15 deg: 0.7917
Normalized l=4 overlap, twist 30 deg: 0.3750
Normalized l=4 overlap, twist 45 deg: 0.1667
Inputs: bond 0.30 nm, T 650 K, spring 140 eV/nm^2
Thermal energy kT: 0.0560 eV
Rms displacement per axis: 0.0200 nm
l=4: damping d_l 0.9564, leading estimate 0.9555
l=4: thermal <q^2> formula 0.5478, sampled 0.5477 +- 0.0001
l=4: rms q ideal 0.7638, thermal 0.7401, random 0.4082
l=4: random directions, sampled <q^2> 0.1675 +- 0.0005
l=6: damping d_l 0.9107, leading estimate 0.9066
l=6: thermal <q^2> formula 0.1321, sampled 0.1321 +- 0.0001
l=6: rms q ideal 0.3536, thermal 0.3635, random 0.4082
l=6: random directions, sampled <q^2> 0.1664 +- 0.0004
Cutoff 0.36 nm: mean neighbour number 5.986, fraction with exactly 6: 0.825
l=4: rms q with moving centre 0.7097, with cutoff too 0.7005
l=6: rms q with moving centre 0.3440, with cutoff too 0.3423
Distortion inputs: axis angle 88 deg, Ge shift 0.03 nm
Distorted bonds: short 0.2831 nm, long 0.3188 nm
Distorted site, all six bonds: q4 0.7379, q6 0.3366
Distorted site, three short bonds: q4 0.7523, q6 0.3937
Ge Einstein quantum: 8.98 meV
Quantum increase of displacement variance: 0.214 %
ALL CHECKS PASSED
```
